# Grain-boundary energy driving silicide-polysilicon layer inversion: a numerical check

```python
"""Grain-boundary energy that drives silicide-polysilicon layer inversion.

Result under test: e = 2*gamma/(n*L) per silicon atom, where
  gamma = area-averaged grain-boundary energy (J/m2)
  L     = mean grain intercept along test lines that have the same
          total length in every direction (m)
  n     = atomic density of silicon (1/m3)
If the regrown silicon has intercept L1, the drive is
(2*gamma/n)*(1/L - 1/L1). Boundary area per volume is called S.
Voronoi polycrystals supply S and L independently of each other.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.spatial import Voronoi, cKDTree
from scipy.special import gammaln

rng = np.random.default_rng(12345)
meV = 1e-3 * const.e
nm = 1e-9


def periodic_seeds(number, dim):
    """Seeds in the unit cell first, followed by all neighbouring images."""
    base = rng.random((number, dim))
    shifts = [s for s in itertools.product((-1, 0, 1), repeat=dim) if any(s)]
    return np.vstack([base] + [base + np.array(s) for s in shifts])


def facet_measure(corners, normal):
    """Length of an edge (2D) or area of a convex polygon (3D)."""
    if corners.shape[1] == 2:
        return np.linalg.norm(corners[1] - corners[0])
    rel = corners - corners.mean(axis=0)
    axis_u = rel[0]
    axis_v = np.cross(normal / np.linalg.norm(normal), axis_u)
    rel = rel[np.argsort(np.arctan2(rel @ axis_v, rel @ axis_u))]
    total = np.cross(rel, np.roll(rel, -1, axis=0)).sum(axis=0)
    return 0.5 * np.linalg.norm(total)


def boundary_density(seeds, number):
    """Boundary measure per unit cell, and total cell volume as a check."""
    dim = seeds.shape[1]
    diagram = Voronoi(seeds)
    boundary, volume = 0.0, 0.0
    for (i, j), ids in zip(diagram.ridge_points, diagram.ridge_vertices):
        owners = int(i < number) + int(j < number)
        if owners == 0:
            continue
        assert min(ids) >= 0
        normal = seeds[j] - seeds[i]
        size = facet_measure(diagram.vertices[ids], normal)
        boundary += 0.5 * owners * size
        volume += owners * size * np.linalg.norm(normal) / (2 * dim)
    return boundary, volume


def mean_intercept(seeds, lines=3000, length=0.5):
    """Total line length divided by the exact number of crossings."""
    dim = seeds.shape[1]
    crossings = 0
    for _ in range(lines):
        start = rng.random(dim)
        direction = rng.normal(size=dim)
        direction /= np.linalg.norm(direction)
        dist2 = ((seeds - start) ** 2).sum(axis=1)
        along = seeds @ direction
        cell = int(np.argmin(dist2))
        while True:
            ahead = np.flatnonzero(along - along[cell] > 1e-12)
            if ahead.size == 0:
                break
            where = (dist2[ahead] - dist2[cell]) / (
                2 * (along[ahead] - along[cell]))
            first = int(np.argmin(where))
            if where[first] > length:
                break
            crossings += 1
            cell = int(ahead[first])
    return lines * length / crossings


# ---- Inputs: round, rough values for a silicided polysilicon gate film ----
gamma = 0.5                  # J/m2
L = 50 * nm
L_final = 200 * nm           # intercept of regrown silicon
h_poly, h_silicide = 100 * nm, 50 * nm
T = 900.0                    # K
sigma = 0.5                  # silicon-silicide interface energy, J/m2
boundary_width = 0.5 * nm
lattice = const.value('lattice parameter of silicon')
n = 8 / lattice**3
kT = const.k * T

# ---- Atomic density from an explicit count in a sphere ----
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
cells = np.array(list(itertools.product(range(-14, 15), repeat=3)))
atoms = (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
radius = 12.0
inside = (((atoms - np.array([.13, .21, .37]))**2).sum(axis=1)
          < radius**2).sum()
n_count = inside / (4 * np.pi * radius**3 / 3 * lattice**3)
assert abs(n_count / n - 1) < 0.01

# ---- Direction averages and stereology ----
mean_cos_3d = quad(lambda t: abs(np.cos(t)) * np.sin(t) / 2, 0, np.pi,
                   points=[np.pi / 2])[0]
mean_cos_2d = quad(lambda t: abs(np.cos(t)) / np.pi, 0, np.pi,
                   points=[np.pi / 2])[0]
assert abs(mean_cos_3d - 1 / 2) < 1e-9
assert abs(mean_cos_2d - 2 / np.pi) < 1e-9

fine = periodic_seeds(150, 3)
S_fine, volume_fine = boundary_density(fine, 150)
L_fine = mean_intercept(fine)
coarse = periodic_seeds(20, 3)
S_coarse, volume_coarse = boundary_density(coarse, 20)
L_coarse = mean_intercept(coarse)
columns = periodic_seeds(150, 2)
S_columns, area_columns = boundary_density(columns, 150)
L_columns = mean_intercept(columns)
for filled in (volume_fine, volume_coarse, area_columns):
    assert abs(filled - 1) < 1e-6
# Tolerances below cover the sampling noise of the random test lines.
assert abs(S_fine * L_fine / 2 - 1) < 0.04
assert abs(S_columns * L_columns / (np.pi / 2) - 1) < 0.05
assert abs((S_fine - S_coarse) / (2 / L_fine - 2 / L_coarse) - 1) < 0.10

# ---- Main result against the scaled Voronoi polycrystal ----
S = 2 / L
g = gamma * S
e_atom = g / n
cell_edge = L / L_fine
e_voronoi = (gamma * S_fine * cell_edge**2) / (n_count * cell_edge**3)
assert abs(e_voronoi / e_atom - 1) < 0.05
assert abs(e_atom / meV - 2.5) < 0.05

# ---- Fraction of atoms in boundary slabs, from random points ----
points = rng.random((200000, 3))
dist, near = cKDTree(fine).query(points, k=5)
separation = np.linalg.norm(fine[near[:, 1:]] - fine[near[:, :1]], axis=2)
to_face = ((dist[:, 1:]**2 - dist[:, :1]**2) / (2 * separation)).min(axis=1)
slab_sampled = np.mean(to_face < 0.5 * boundary_width / cell_edge)
slab_fraction = S * boundary_width
# Tolerance covers counting noise, line noise and overlap at grain edges.
assert abs(slab_sampled / slab_fraction - 1) < 0.10
e_boundary_atom = gamma / (n * boundary_width)

# ---- Solubility ratio by minimising a lattice-gas free energy ----
# This holds for a simple dilute solute, such as interstitial silicon.
# Other defects that hold excess silicon in a silicide can give a larger ratio.
def dissolved_atoms(source_energy, sites=1e7, solution_energy=0.6 * const.e):
    def free_energy(number):
        ways = (gammaln(sites + 1) - gammaln(number + 1)
                - gammaln(sites - number + 1))
        return number * (solution_energy - source_energy) / kT - ways
    return minimize_scalar(free_energy, bounds=(1000, 20000),
                           method='bounded', options={'xatol': 1e-3}).x


solubility_ratio = np.exp(e_atom / kT)
ratio_minimised = dissolved_atoms(e_atom) / dissolved_atoms(0.0)
assert abs(ratio_minimised - solubility_ratio) < 5e-4

# ---- Size thresholds for a silicon crystal surrounded by silicide ----
# Sphere: unbounded silicide. The critical sphere is 100 nm across, so it
# cannot fit in the 50 nm silicide film.
# Cylinder: spans the silicide film, with no net cost for its end faces.
# In a 50 nm film a net cost of 0.5 J/m2, both ends together, doubles the
# threshold, and 1.0 J/m2 or more rules out sideways growth.
def sphere_energy(r):        # r in nm, energy in J
    return 4 * np.pi * (r * nm)**2 * sigma - 4 * np.pi * (r * nm)**3 * g / 3


def cylinder_energy(r):      # energy per height in J/m
    return 2 * np.pi * r * nm * sigma - np.pi * (r * nm)**2 * g


top_sphere = minimize_scalar(lambda r: -sphere_energy(r) / 1e-15,
                             bounds=(1, 200), method='bounded')
top_cylinder = minimize_scalar(lambda r: -cylinder_energy(r) / 1e-8,
                               bounds=(1, 200), method='bounded')
r_sphere, r_cylinder = 2 * sigma / g, sigma / g
barrier = 16 * np.pi * sigma**3 / (3 * g**2)
assert abs(top_sphere.x * nm / r_sphere - 1) < 1e-3
assert abs(top_cylinder.x * nm / r_cylinder - 1) < 1e-3
assert abs(sphere_energy(top_sphere.x) / barrier - 1) < 1e-5
assert barrier / kT > 1000

# ---- Neglected effects, sized with rough assumed inputs ----
e_columnar = gamma * np.pi / (2 * L) / n
e_finite = 2 * gamma / n * (1 / L - 1 / L_final)
e_cube = gamma * 3 / L / n
twin_share, gamma_twin = 0.3, 0.05
gamma_mixed = (1 - twin_share) * gamma + twin_share * gamma_twin
e_twins = 2 * gamma_mixed / (n * L)
gamma_slope = 1e-4           # J/(m2 K)
heating = T - 300
e_hot = 2 * (gamma - gamma_slope * heating) / (n * L)
interface_change = 0.5       # J/m2 of film, either sign
e_interfaces = interface_change / (n * h_poly)
L_silicide_end = 100 * nm
e_silicide = (2 * gamma * (1 / L - 1 / L_silicide_end)
              * h_silicide / (n * h_poly))
stress, young, poisson = 0.3e9, 160e9, 0.22
compliance = (np.eye(3) * (1 + poisson) - poisson * np.ones((3, 3))) / young
stress_vector = np.array([stress, stress, 0.0])
strain_density = 0.5 * stress_vector @ compliance @ stress_vector
assert abs(strain_density / (stress**2 * (1 - poisson) / young) - 1) < 1e-12
e_strain = strain_density / n
expansion = 4e-6             # linear, 1/K
e_expansion = e_atom * ((1 + expansion * heating)**3 - 1)

# ---- Output ----
print(f"Input: boundary energy = {gamma:.2f} J/m2")
print(f"Input: mean intercept = {L/nm:.0f} nm")
print(f"Input: polysilicon thickness = {h_poly/nm:.0f} nm")
print(f"Input: silicide thickness = {h_silicide/nm:.0f} nm")
print(f"Input: anneal temperature = {T:.0f} K")
print(f"Silicon lattice parameter = {lattice/nm:.4f} nm")
print(f"Silicon atomic density = {n*nm**3:.2f} nm^-3")
print(f"Counted atomic density = {n_count*nm**3:.2f} nm^-3")
print(f"Voronoi S*L, equiaxed (theory 2) = {S_fine*L_fine:.3f}")
print(f"Voronoi S*L, columnar (theory {np.pi/2:.3f}) = "
      f"{S_columns*L_columns:.3f}")
print(f"Boundary area per volume = {S*nm:.4f} nm^-1")
print(f"Boundary energy per volume = {g:.3e} J/m3")
print(f"RESULT: energy per Si atom = {e_atom/meV:.3f} meV")
print(f"RESULT converted = {e_atom*const.N_A/1000:.3f} kJ/mol")
print(f"Same from Voronoi polycrystal = {e_voronoi/meV:.2f} meV")
print(f"Stored energy per film area = {g*h_poly:.2f} J/m2")
print(f"Input: boundary slab width = {boundary_width/nm:.2f} nm")
print(f"Atoms in boundary slabs = {100*slab_fraction:.2f} %")
print(f"Same, sampled = {100*slab_sampled:.2f} %")
print(f"Excess per boundary atom = {e_boundary_atom/meV:.0f} meV")
print(f"Thermal energy kT = {kT/meV:.1f} meV")
print(f"Solubility excess, simple dilute solute = {100*(solubility_ratio-1):.2f} %")
print(f"Same, minimised = {100*(ratio_minimised-1):.2f} %")
print(f"Input: Si-silicide interface energy = {sigma:.2f} J/m2")
print(f"Threshold radius, sphere in unbounded silicide = {r_sphere/nm:.1f} nm")
print(f"Threshold radius, cylinder without end-face cost = {r_cylinder/nm:.1f} nm")
print(f"Spherical barrier = {barrier/const.e/1000:.1f} keV")
print(f"Spherical barrier / kT = {barrier/kT:.2e}")
print(f"If 50 nm were a cube edge: {e_cube/meV:.2f} meV")
print(f"Columnar grains, in-plane intercept: {e_columnar/meV:.2f} meV")
print(f"Input: regrown intercept = {L_final/nm:.0f} nm")
print(f"Drive with finite regrown grains = {e_finite/meV:.2f} meV")
print(f"Input: twin share of area = {100*twin_share:.0f} %")
print(f"Input: twin energy = {gamma_twin:.2f} J/m2")
print(f"Energy with twins = {e_twins/meV:.2f} meV")
print(f"Input: fall of gamma = {gamma_slope:.1e} J/(m2 K)")
print(f"Input: heating above 300 K = {heating:.0f} K")
print(f"Energy with gamma at anneal = {e_hot/meV:.2f} meV")
print(f"Input: outer interface change = +/-{interface_change:.2f} J/m2")
print(f"Outer interface effect = +/-{e_interfaces/meV:.2f} meV")
print(f"Input: silicide intercept, start = {L/nm:.0f} nm")
print(f"Input: silicide intercept, end = {L_silicide_end/nm:.0f} nm")
print(f"Silicide grain growth adds = {e_silicide/meV:.2f} meV")
print(f"Input: biaxial film stress = {stress/1e9:.2f} GPa")
print(f"Input: Young modulus = {young/1e9:.0f} GPa")
print(f"Input: Poisson ratio = {poisson:.2f}")
print(f"Film strain energy = {e_strain/meV:.3f} meV")
print(f"Input: linear expansion = {expansion:.1e} 1/K")
print(f"Density change at anneal adds = {e_expansion/meV:.3f} meV")
print("all good")
```

Printed output:

```
Input: boundary energy = 0.50 J/m2
Input: mean intercept = 50 nm
Input: polysilicon thickness = 100 nm
Input: silicide thickness = 50 nm
Input: anneal temperature = 900 K
Silicon lattice parameter = 0.5431 nm
Silicon atomic density = 49.94 nm^-3
Counted atomic density = 49.96 nm^-3
Voronoi S*L, equiaxed (theory 2) = 1.992
Voronoi S*L, columnar (theory 1.571) = 1.576
Boundary area per volume = 0.0400 nm^-1
Boundary energy per volume = 2.000e+07 J/m3
RESULT: energy per Si atom = 2.500 meV
RESULT converted = 0.241 kJ/mol
Same from Voronoi polycrystal = 2.49 meV
Stored energy per film area = 2.00 J/m2
Input: boundary slab width = 0.50 nm
Atoms in boundary slabs = 2.00 %
Same, sampled = 1.93 %
Excess per boundary atom = 125 meV
Thermal energy kT = 77.6 meV
Solubility excess, simple dilute solute = 3.28 %
Same, minimised = 3.27 %
Input: Si-silicide interface energy = 0.50 J/m2
Threshold radius, sphere in unbounded silicide = 50.0 nm
Threshold radius, cylinder without end-face cost = 25.0 nm
Spherical barrier = 32.7 keV
Spherical barrier / kT = 4.21e+05
If 50 nm were a cube edge: 3.75 meV
Columnar grains, in-plane intercept: 1.96 meV
Input: regrown intercept = 200 nm
Drive with finite regrown grains = 1.87 meV
Input: twin share of area = 30 %
Input: twin energy = 0.05 J/m2
Energy with twins = 1.82 meV
Input: fall of gamma = 1.0e-04 J/(m2 K)
Input: heating above 300 K = 600 K
Energy with gamma at anneal = 2.20 meV
Input: outer interface change = +/-0.50 J/m2
Outer interface effect = +/-0.62 meV
Input: silicide intercept, start = 50 nm
Input: silicide intercept, end = 100 nm
Silicide grain growth adds = 0.62 meV
Input: biaxial film stress = 0.30 GPa
Input: Young modulus = 160 GPa
Input: Poisson ratio = 0.22
Film strain energy = 0.055 meV
Input: linear expansion = 4.0e-06 1/K
Density change at anneal adds = 0.018 meV
all good
```
